\section*{Bessel resolution of the Coulomb operator}

\textbf{Conventions.} Atomic units: lengths in bohr, energies in hartree. Orbitals are real. Two-electron integrals are in charge-cloud order,
\begin{equation}
(\mu\nu|\lambda\sigma)=\iint \mu(\mathbf r_1)\nu(\mathbf r_1)\,\frac{1}{r_{12}}\,\lambda(\mathbf r_2)\sigma(\mathbf r_2)\,d\mathbf r_1 d\mathbf r_2 .
\end{equation}
$Y_{lm}$ are orthonormal complex spherical harmonics, $j_l$ spherical Bessel functions, $j_0(x)=\sin x/x$ with $j_0(0)=1$. The weight $\varepsilon_n=2-\delta_{n0}$ is 1 for $n=0$ and 2 otherwise. In sums over $n,l,m$ the sum over $n$ is outermost.

\subsection*{Problem 1: a sawtooth}
Show that
\begin{equation}
\sum_{n=1}^{\infty}\frac{\sin nx}{n}=\frac{\pi-x}{2},\qquad 0<x<2\pi. \label{saw}
\end{equation}

\textbf{Solution.} Extend $f(x)=(\pi-x)/2$ from $(0,2\pi)$ to a function of period $2\pi$. It is odd about $x=\pi$, while $\cos nx$ is even about $\pi$. All cosine coefficients, including the constant, therefore vanish. The sine coefficients follow by parts:
\begin{equation}
b_n=\frac1\pi\int_0^{2\pi}\frac{\pi-x}{2}\sin nx\,dx
=\frac1\pi\left[-\frac{\pi-x}{2}\,\frac{\cos nx}{n}\right]_0^{2\pi}-\frac{1}{2\pi n}\int_0^{2\pi}\cos nx\,dx=\frac1n .
\end{equation}
The bracket gives $\pi/n$ and the last integral is zero. The extended function is piecewise smooth, so by Dirichlet's theorem its Fourier series converges to $f$ at each point of continuity. This is \eqref{saw}.

\subsection*{Problem 2: the reciprocal distance as a sum of waves}
Choose a wavenumber step $\kappa>0$, set $k_n=n\kappa$ and $L=2\pi/\kappa$, and define
\begin{equation}
K(r)=\frac{\kappa}{\pi}\sum_{n=0}^{\infty}\varepsilon_n\, j_0(k_n r). \label{K}
\end{equation}
Find $K(r)$ for $0<r<L$, and then for $qL<r<(q+1)L$ with $q=1,2,\dots$

\textbf{Solution.} Put $x=\kappa r$. Separate the term $n=0$ and use $j_0(nx)=\sin(nx)/(nx)$:
\begin{equation}
K(r)=\frac{\kappa}{\pi}\left[1+\frac2x\sum_{n=1}^\infty\frac{\sin nx}{n}\right].
\end{equation}
For $0<x<2\pi$ the bracket is $1+(\pi-x)/x=\pi/x$, so
\begin{equation}
K(r)=\frac1r,\qquad 0<r<L. \label{inside}
\end{equation}
For $2\pi q<x<2\pi(q+1)$, periodicity replaces $x$ by $x-2\pi q$ in \eqref{saw}. The bracket becomes $1+(\pi+2\pi q-x)/x=(2q+1)\pi/x$, and
\begin{equation}
K(r)=\frac{2q+1}{r},\qquad qL<r<(q+1)L. \label{outside}
\end{equation}
The series thus represents the Coulomb operator up to the distance $L$ and overestimates it inside each later interval. A smaller $\kappa$ extends the range, but more values of $n$ then lie below a given wavenumber.

\subsection*{Problem 3: separating the two electrons}
Show that for $k\ge0$
\begin{equation}
j_0(k r_{12})=4\pi\sum_{l=0}^{\infty}\sum_{m=-l}^{l} j_l(kr_1)j_l(kr_2)\,Y_{lm}(\hat{\mathbf r}_1)Y_{lm}^*(\hat{\mathbf r}_2). \label{add}
\end{equation}

\textbf{Solution.} Average a plane wave over the directions of $\mathbf k$. With $t$ the cosine of the angle between $\mathbf k$ and $\mathbf r_{12}=\mathbf r_1-\mathbf r_2$,
\begin{equation}
\frac1{4\pi}\int e^{i\mathbf k\cdot\mathbf r_{12}}\,d\Omega_k=\frac12\int_{-1}^{1}e^{ikr_{12}t}\,dt=j_0(kr_{12}).
\end{equation}
Write the exponential as $e^{i\mathbf k\cdot\mathbf r_1}\,(e^{i\mathbf k\cdot\mathbf r_2})^*$ and insert the Rayleigh expansion
\begin{equation}
e^{i\mathbf k\cdot\mathbf r}=4\pi\sum_{lm}i^l j_l(kr)\,Y_{lm}(\hat{\mathbf r})\,Y_{lm}^*(\hat{\mathbf k}) \label{ray}
\end{equation}
in both factors. Orthonormality over $\hat{\mathbf k}$ leaves equal $l$ and equal $m$, for which $i^l(i^l)^*=1$. The prefactor is $(4\pi)^2/(4\pi)=4\pi$.

At $\mathbf r_1=\mathbf r_2$ the left side of \eqref{add} is 1, and the sum over $m$ of $|Y_{lm}|^2$ is $(2l+1)/4\pi$. Hence
\begin{equation}
\sum_{l}(2l+1)\,j_l(kr)^2=1. \label{norm}
\end{equation}

\subsection*{Problem 4: the resolution and its integrals}
Find one-electron functions $\phi_{nlm}$ that resolve $1/r_{12}$. Deduce a factorised form of the two-electron integrals for bounded orbital products that vanish outside a ball of radius $\pi/\kappa$ about the origin.

\textbf{Solution.} Insert \eqref{add} with $k=k_n$ into \eqref{K}. The prefactor is $(\kappa/\pi)\,4\pi\,\varepsilon_n=4\kappa\varepsilon_n$; give its square root to each electron:
\begin{equation}
\boxed{\;\frac1{r_{12}}=\sum_{nlm}\phi_{nlm}(\mathbf r_1)\phi^*_{nlm}(\mathbf r_2),\qquad
\phi_{nlm}(\mathbf r)=2\sqrt{\kappa\varepsilon_n}\;j_l(k_n r)\,Y_{lm}(\hat{\mathbf r})\;} \label{res}
\end{equation}
for $0<r_{12}<L$. With lengths scaled so that $\kappa=1$, the functions are $2\sqrt{2-\delta_{n0}}\,j_l(nr)Y_{lm}$ and the range is $0<r_{12}<2\pi$. For $n=0$ a single function survives, the constant $\phi_{000}=\sqrt{\kappa/\pi}$, because $j_l(0)=\delta_{l0}$.

If $r_1$ and $r_2$ are both below $\pi/\kappa$, the triangle inequality gives $r_{12}<L$. Then
\begin{equation}
(\mu\nu|\lambda\sigma)=\sum_{nlm}(\mu\nu|nlm)\,(\lambda\sigma|nlm)^*,\qquad
(\mu\nu|nlm)=\int\mu\nu\,\phi_{nlm}\,d\mathbf r . \label{fact}
\end{equation}
Two facts justify integrating term by term.
\begin{itemize}
\item At fixed $n$, \eqref{norm} gives $\sum_{lm}|\phi_{nlm}|^2=\kappa\varepsilon_n/\pi$ at each point. By the Cauchy--Schwarz inequality the sum over $l,m$ converges absolutely, with a bound independent of position.
\item The partial sums of \eqref{saw} are bounded uniformly in $x$. The partial sums of $K$ are therefore bounded by $\kappa/\pi+C/r_{12}$ with a constant $C$, which is integrable against the two products. Dominated convergence applies.
\end{itemize}
The same argument holds for Gaussian products, which extend over all space, provided $1/r_{12}$ on the left of \eqref{fact} is replaced by $K(r_{12})$.

For a repulsion integral $(\mu\nu|\mu\nu)$ each term is a squared modulus. Adding a function therefore cannot lower a truncated sum.

\subsection*{Problem 5: three-index overlaps of a Gaussian}
Let $G_{\mathbf P}(\mathbf r)=(p/\pi)^{3/2}e^{-p|\mathbf r-\mathbf P|^2}$, a Gaussian of unit charge. Evaluate its overlap with $\phi_{nlm}$.

\textbf{Solution.} The Fourier integral of the Gaussian is
\begin{equation}
\int G_{\mathbf P}(\mathbf r)\,e^{i\mathbf k\cdot\mathbf r}\,d\mathbf r=e^{-k^2/4p}\,e^{i\mathbf k\cdot\mathbf P}.
\end{equation}
Multiply by $Y_{lm}(\hat{\mathbf k})$ and integrate over $\hat{\mathbf k}$. By \eqref{ray}, each plane wave turns into $4\pi i^l j_lY_{lm}$ of its own position vector. The common factor $4\pi i^l$ cancels:
\begin{equation}
\int G_{\mathbf P}(\mathbf r)\,j_l(kr)Y_{lm}(\hat{\mathbf r})\,d\mathbf r=e^{-k^2/4p}\,j_l(kP)\,Y_{lm}(\hat{\mathbf P}).
\end{equation}
With the normalisation of \eqref{res},
\begin{equation}
(G_{\mathbf P}|nlm)=e^{-k_n^2/4p}\,\phi_{nlm}(\mathbf P). \label{three}
\end{equation}
The overlap is the value of the auxiliary function at the Gaussian's centre, damped by a factor that depends on $n$ but not on $l$ or $m$.

\subsection*{Problem 6: the price of Gaussian tails}
Two Gaussians of Problem 5 have equal exponent $p$ and centres a distance $D>0$ apart. Find their Coulomb integral, and the amount $\Delta(D)$ by which the complete resolution exceeds it.

\textbf{Solution.} The vector $\mathbf u=\mathbf r_1-\mathbf r_2$ is distributed as a Gaussian. Each Cartesian variance is the sum $1/2p+1/2p=1/p$, so the exponent is $p/2$, and the centre lies at distance $D$ from the origin. Integrating $1/u$ over the angles of $\mathbf u$ and over $u>s$ gives
\begin{align}
I(s)&=\frac1D\sqrt{\frac{p}{2\pi}}\int_s^\infty\left[e^{-p(u-D)^2/2}-e^{-p(u+D)^2/2}\right]du \nonumber\\
&=\frac1{2D}\left[\operatorname{erfc}\!\left(\sqrt{p/2}\,(s-D)\right)-\operatorname{erfc}\!\left(\sqrt{p/2}\,(s+D)\right)\right].
\end{align}
The Coulomb integral is the case $s=0$:
\begin{equation}
F(D)=I(0)=\frac{\operatorname{erf}\!\left(\sqrt{p/2}\,D\right)}{D},\qquad F(0)=\lim_{D\to0}F(D)=\sqrt{\frac{2p}{\pi}} . \label{F}
\end{equation}
By \eqref{outside}, the excess of $K$ over $1/u$ is $2q/u$ in the interval numbered $q$. It grows by $2/u$ each time $u$ passes a multiple of $L$. Hence
\begin{equation}
\Delta(D)=2\sum_{q=1}^\infty I(qL)>0. \label{tail}
\end{equation}
On the other side, \eqref{three} and \eqref{add} sum the resolution over $l$ and $m$:
\begin{equation}
\frac\kappa\pi\sum_{n=0}^\infty\varepsilon_n\,e^{-k_n^2/2p}\,j_0(k_nD)=F(D)+\Delta(D).
\end{equation}
The left side is the trapezoidal rule with step $\kappa$ for the integral of $(2/\pi)e^{-k^2/2p}j_0(kD)$ over $k>0$, and $\Delta$ is its quadrature error.

\subsection*{Problem 7: overlaps for H$_2$}
Place the nuclei at $z=\pm R/2$, so that the origin is the bond midpoint. The minimal basis has one Gaussian on each nucleus, $a$ at $+R/2$ and $b$ at $-R/2$, each of the form $(2\zeta/\pi)^{3/4}e^{-\zeta|\mathbf r-\mathbf A|^2}$ with $\mathbf A$ its nucleus. Find the three-index overlaps for the basis products and for the products $gg$ and $gu$ of the symmetry orbitals
\begin{equation}
g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}},\qquad S=\int ab\,d\mathbf r .
\end{equation}

\textbf{Solution.} Completing the square shows that all three products are Gaussians of exponent $p=2\zeta$:
\begin{equation}
aa=G_{+R/2},\qquad bb=G_{-R/2},\qquad ab=S\,G_{0},\qquad S=e^{-\zeta R^2/2}.
\end{equation}
On the $z$ axis only $m=0$ survives, with $Y_{l0}(\hat{\mathbf z})=\sqrt{(2l+1)/4\pi}$ and $Y_{l0}(-\hat{\mathbf z})=(-1)^lY_{l0}(\hat{\mathbf z})$. Abbreviate $v_n=\sqrt{\kappa\varepsilon_n/\pi}\;e^{-k_n^2/8\zeta}$. Then \eqref{three} gives
\begin{align}
(aa|nl0)&=v_n\sqrt{2l+1}\;j_l(k_nR/2),\\
(bb|nl0)&=(-1)^l\,(aa|nl0),\\
(ab|nl0)&=S\,v_n\,\delta_{l0}.
\end{align}
The bond product $ab$ sits at the origin and couples to $l=0$ alone. Next,
\begin{equation}
gg=\frac{aa+bb+2ab}{2(1+S)},\qquad gu=\frac{aa-bb}{2\sqrt{1-S^2}},
\end{equation}
and parity separates the two products:
\begin{align}
(gg|nl0)&=\frac{v_n}{1+S}\left[\sqrt{2l+1}\;j_l(k_nR/2)+S\,\delta_{l0}\right], & l&\ \text{even},\\
(gu|nl0)&=\frac{v_n}{\sqrt{1-S^2}}\,\sqrt{2l+1}\;j_l(k_nR/2), & l&\ \text{odd}.
\end{align}
The overlaps of $gg$ with odd $l$ and of $gu$ with even $l$ vanish. As a check, $(gg|000)=\sqrt{\kappa/\pi}$, the constant function times the unit charge of $gg$.

\subsection*{Problem 8: numbers for H$_2$}
Take the assumed model parameters $R=1.4$ and $\zeta=0.4$ and the step $\kappa=0.5$, all in atomic units. Evaluate $J=(gg|gg)$ and $K_{gu}=(gu|gu)$ from the resolution with $n\le8$ and $l\le4$, and compare with the closed forms.

\textbf{Solution.} In the determinant with $g$ doubly occupied, the electron repulsion energy is $2J-J=J$. Both integrals are sums of squares of the overlaps in Problem 7:
\begin{equation}
J=\sum_{n}\sum_{l\ \mathrm{even}}(gg|nl0)^2,\qquad K_{gu}=\sum_{n}\sum_{l\ \mathrm{odd}}(gu|nl0)^2 .
\end{equation}
The overlap is $S=0.676$ and the range is $L=12.6$ bohr. The term $q=1$ of $\Delta(R)$ in \eqref{tail} is 1.2 × 10⁻²³ hartree.

Truncated values of $J$ in hartree, by largest $n$ and largest $l$:
\begin{center}
\begin{tabular}{cccc}
$n\le$ & $l=0$ & $l\le2$ & $l\le4$\\ \hline
2 & 0.579425 & 0.579759 & 0.579759\\
4 & 0.659792 & 0.661363 & 0.661365\\
6 & 0.663769 & 0.665736 & 0.665740\\
8 & 0.663820 & 0.665806 & 0.665810
\end{tabular}
\end{center}

For the closed forms, expand the products and use \eqref{F} with $p=2\zeta$:
\begin{align}
J&=\frac{F(0)+F(R)+4S\,F(R/2)+2S^2F(0)}{2(1+S)^2}=0.665811,\\
K_{gu}&=\frac{F(0)-F(R)}{2(1-S^2)}=0.137756.
\end{align}
The last table entry uses 25 auxiliary functions: one for $n=0$ and three for each of the eight other $n$. It lies 0.37 microhartree below the closed form. For $K_{gu}$ the function with $n=0$ drops out, and $l=1,3$ leave 16 functions. They give 0.137754 hartree, which is 1.8 microhartree below the closed form.

The sign of the deviation in $J$ identifies its source. The expansion of $J$ contains $F$ with positive coefficients, so by \eqref{tail} the complete resolution lies above the closed form. The truncated value lies below it, so the omitted functions carry at least the whole difference.